# Scharfetter-Gummel Finite Volumes for Proton Drift and Diffusion in Oxide: verification in Python

```python
"""Scharfetter-Gummel finite volumes for protons in an oxide with blocking walls.
Result under test: the steady state obeys c_i proportional to exp(-psi_i) on any
mesh, while central differences give negative contents when |u| > 2.
c: concentration; psi: potential / thermal voltage; u: drop of psi over a face;
D: diffusion coefficient; g: field / thermal voltage; masses: cell contents.
Internal units are nm, s and V. Cell contents are normalized to a total of one.
"""
import math
import numpy as np
import mpmath as mp
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.linalg import solve_banded, expm

# Rough typical parameters of a thermal gate oxide on silicon
temperature = 400.0
length = 50.0
field_MV_cm = 0.1
field = field_MV_cm * 0.1                 # V/nm
hop = 0.3                                # nm
attempt = 1.0e13                         # 1/s
barrier = 0.8                            # eV
sheet_cm2 = 1.0e10
thermal_voltage = const.k * temperature / const.e
D = hop**2 * attempt / 6 * math.exp(-barrier / thermal_voltage)
g = field / thermal_voltage
gauss_x, gauss_w = np.polynomial.legendre.leggauss(200)


def integrate(function, a, b):
    x = 0.5 * (b - a) * gauss_x + 0.5 * (a + b)
    return 0.5 * (b - a) * np.dot(gauss_w, function(x))


def bernoulli(z):
    z = np.asarray(z, dtype=float)
    safe = np.where(z == 0, 1.0, z)
    return np.where(z == 0, 1.0, safe / np.expm1(safe))


def face_coefficients(u, scheme):
    if scheme == "SG":
        return bernoulli(-u), bernoulli(u)
    if scheme == "central":
        return 1 + u / 2, 1 - u / 2
    return 1 + np.maximum(u, 0), 1 + np.maximum(-u, 0)


def transfer_rates(psi, widths, scheme):
    distance = 0.5 * (widths[:-1] + widths[1:])
    forward, backward = face_coefficients(psi[:-1] - psi[1:], scheme)
    return (D * forward / (distance * widths[:-1]),
            D * backward / (distance * widths[1:]))


def rate_matrix(rates):
    right, left = rates
    i = np.arange(len(right))
    matrix = np.zeros((len(right) + 1, len(right) + 1))
    matrix[i + 1, i] += right
    matrix[i, i] -= right
    matrix[i, i + 1] += left
    matrix[i + 1, i + 1] -= left
    return matrix


def advance(masses, rates, dt, steps):
    """Backward Euler with a tridiagonal solve."""
    right, left = rates
    band = np.zeros((3, len(masses)))
    band[0, 1:] = -dt * left
    band[1] = 1.0
    band[1, :-1] += dt * right
    band[1, 1:] += dt * left
    band[2, :-1] = -dt * right
    for _ in range(steps):
        masses = solve_banded((1, 1), band, masses)
    return masses


def uniform_rates(cells, scheme):
    h = length / cells
    centres = (np.arange(cells) + 0.5) * h
    return transfer_rates(-g * centres, np.full(cells, h), scheme)


# Bernoulli function, its symbolic zero-flux identity, and the face flux
for z in (-50.0, -2.0, -1e-12, 1e-12, 0.3, 50.0):
    with mp.workdps(50):
        reference = float(mp.mpf(z) / mp.expm1(mp.mpf(z)))
    assert abs(float(bernoulli(z)) / reference - 1) < 1e-13
s = sp.symbols("s", positive=True)
B_symbol = s / (sp.exp(s) - 1)
assert sp.simplify(B_symbol.subs(s, -s) - sp.exp(s) * B_symbol) == 0
cells = 5
h = length / cells
u = g * h
for drop in (-3.0, 0.4, u):
    c_left, c_right = 1.0, 0.3
    scaled_flux = float(bernoulli(-drop) * c_left - bernoulli(drop) * c_right)
    path = solve_ivp(lambda x, c: drop * c - scaled_flux, (0, 1), [c_left],
                     rtol=1e-10, atol=1e-12)
    assert abs(path.y[0, -1] - c_right) < 1e-7
    enhanced = drop / 2 / math.tanh(drop / 2)
    central_form = drop * (c_left + c_right) / 2 + enhanced * (c_left - c_right)
    assert abs(scaled_flux - central_form) < 1e-12

# Steady states reached in time from a uniform distribution
edges = np.linspace(0, length, cells + 1)
weight = lambda x: np.exp(g * (x - length))
exact = np.array([integrate(weight, a, b) for a, b in zip(edges[:-1], edges[1:])])
exact /= integrate(weight, 0, length)
run_dt, run_time = 0.1, 200.0
steady = {}
for scheme in ("SG", "central", "upwind"):
    steady[scheme] = advance(np.full(cells, 1 / cells), uniform_rates(cells, scheme),
                             run_dt, round(run_time / run_dt))
    assert abs(steady[scheme].sum() - 1) < 1e-10
sg_error = np.max(np.abs(steady["SG"] / exact - 1))
assert sg_error < 1e-9
assert u > 2 and steady["central"].min() < -0.1
assert steady["upwind"].min() > 0
assert np.max(np.abs(steady["upwind"] - exact)) > 0.05
assert np.allclose(steady["central"][1:] / steady["central"][:-1],
                   (2 + u) / (2 - u), rtol=1e-7)
assert np.allclose(steady["upwind"][1:] / steady["upwind"][:-1], 1 + u, rtol=1e-7)

# Preservation of equilibrium and positivity of the implicit step
time = 10.0
change = {}
for scheme in ("SG", "central"):
    moved = advance(exact, uniform_rates(cells, scheme), 0.1, 100)
    change[scheme] = np.max(np.abs(moved - exact))
assert change["SG"] < 1e-12 and change["central"] > 0.05
for dt in (0.1, 10.0, 1e4):
    inverse = np.linalg.inv(np.eye(cells) - dt * rate_matrix(uniform_rates(cells, "SG")))
    assert inverse.min() > -1e-11       # rounding allowance at the largest step
central_inverse = np.linalg.inv(np.eye(cells)
                                - 1e4 * rate_matrix(uniform_rates(cells, "central")))
assert central_inverse.min() < -0.1

# Unequal cells and a curved potential: node ratios exact, cell contents not exact
widths = np.array([5.0, 9.0, 4.0, 11.0, 8.0, 7.0, 6.0])
curved_edges = np.concatenate(([0.0], np.cumsum(widths)))
assert abs(curved_edges[-1] - length) < 1e-12
centres = 0.5 * (curved_edges[:-1] + curved_edges[1:])
curved_psi = lambda x: -g * x + 2 * np.sin(2 * np.pi * x / length)
curved = advance(widths / length, transfer_rates(curved_psi(centres), widths, "SG"),
                 1000.0, 60)
invariant = curved / widths * np.exp(curved_psi(centres))
curved_ratio_error = np.max(np.abs(invariant / invariant[-1] - 1))
assert curved_ratio_error < 1e-8
curved_exact = np.array([integrate(lambda x: np.exp(-curved_psi(x)), a, b)
                         for a, b in zip(curved_edges[:-1], curved_edges[1:])])
curved_exact /= curved_exact.sum()
curved_content_error = np.max(np.abs(curved - curved_exact))
assert curved_content_error > 1e-3

# Central differences under refinement, from the numerical null vector
central_ratio = {}
for n in (10, 20, 40, 80):
    null = np.linalg.svd(rate_matrix(uniform_rates(n, "central")))[2][-1]
    step_u = g * length / n
    ratio = null[-1] / null[0]
    assert abs(ratio / ((2 + step_u) / (2 - step_u))**(n - 1) - 1) < 1e-3
    central_ratio[n] = ratio / math.exp(g * (length - length / n))
assert abs(central_ratio[80] - 1) < abs(central_ratio[40] - 1)
minimum_cells = math.floor(g * length / 2) + 1


# Continuum modes and their cell integrals
def mode(k, x):
    kappa = k * np.pi / length
    return np.exp(g * x / 2) * (kappa * np.cos(kappa * x) + g / 2 * np.sin(kappa * x))


def continuum_rate(k):
    return D * ((k * np.pi / length)**2 + g**2 / 4)


def discrete_rate(k, n):
    spacing = length / n
    drop = g * spacing
    return D / spacing**2 * drop / math.sinh(drop / 2) * (
        math.cosh(drop / 2) - math.cos(k * math.pi / n))


matrix = rate_matrix(uniform_rates(cells, "SG"))
for k in range(1, cells):
    contents = np.array([integrate(lambda x: mode(k, x), a, b)
                         for a, b in zip(edges[:-1], edges[1:])])
    residual = matrix @ contents + discrete_rate(k, cells) * contents
    assert np.max(np.abs(residual)) < 1e-10 * np.max(np.abs(contents))
slow_rates = {}
for n in (5, 10, 20, 40, 80):
    values = np.sort(-np.linalg.eigvals(rate_matrix(uniform_rates(n, "SG"))).real)
    slow_rates[n] = values[1]
    assert abs(values[1] / discrete_rate(1, n) - 1) < 1e-6
extrapolated = (4 * slow_rates[80] - slow_rates[40]) / 3
assert abs(extrapolated / continuum_rate(1) - 1) < 1e-4
rate_defect = continuum_rate(1) - slow_rates[80]
rate_prediction = (length / 80)**2 * continuum_rate(1)**2 / (12 * D)
assert abs(rate_defect / rate_prediction - 1) < 0.02

# Fraction in the last 10 nm: continuum series against the finite-volume solution
last_start = length - 10.0
terms = []
for k in range(1, 31):
    overlap = integrate(lambda x: np.exp(-g * x) * mode(k, x) / length, 0, length)
    norm = integrate(lambda x: np.exp(-g * x) * mode(k, x)**2, 0, length)
    content = integrate(lambda x: mode(k, x), last_start, length)
    terms.append((overlap / norm * content, continuum_rate(k)))
series_fraction = exact[-1] + sum(a * math.exp(-r * time) for a, r in terms)
second_derivative = sum(a * r**2 * math.exp(-r * time) for a, r in terms)
fractions, final_masses = {}, {}
for n in (5, 10, 20, 40, 80):
    propagator = expm(time * rate_matrix(uniform_rates(n, "SG")))
    final_masses[n] = propagator @ np.full(n, 1 / n)
    fractions[n] = final_masses[n][-n // 5:].sum()
space_error = {n: fractions[n] - series_fraction for n in fractions}
order_ratio = space_error[40] / space_error[80]
assert 3.7 < order_ratio < 4.3
space_prediction = (length / 80)**2 * time * second_derivative / (12 * D)
assert abs(space_error[80] / space_prediction - 1) < 0.03
time_error = {}
for dt in (0.1, 0.05):
    result = advance(np.full(80, 1 / 80), uniform_rates(80, "SG"), dt, round(time / dt))
    time_error[dt] = result[-16:].sum() - fractions[80]
assert 1.9 < time_error[0.1] / time_error[0.05] < 2.1
assert abs(time_error[0.05] / (0.05 * time * second_derivative / 2) - 1) < 0.05

# Sizes of neglected effects
eps_ox, eps_si = 3.9, 11.7
sheet_field = const.e * sheet_cm2 * 1e4 / (eps_ox * const.epsilon_0) * 1e-9
x = np.linspace(0, length, 10001)
density = weight(x) / integrate(weight, 0, length)
extra_field = sheet_field * cumulative_trapezoid(density, x, initial=0)
raw = -cumulative_trapezoid(extra_field, x, initial=0)
self_potential = np.max(np.abs(raw - raw[-1] * x / length))
image_length = ((eps_si - eps_ox) / (eps_si + eps_ox) * const.e
                / (16 * np.pi * eps_ox * const.epsilon_0) * 1e9 / thermal_voltage)
with_image = quad(lambda d: math.exp(-g * d + image_length / d), hop, length, limit=200)[0]
without_image = quad(lambda d: math.exp(-g * d), hop, length, limit=200)[0]
image_factor = with_image / without_image
hop_argument = field * hop / (2 * thermal_voltage)
hop_excess = math.sinh(hop_argument) / hop_argument - 1
peak_cm3 = sheet_cm2 * density[-1] * 1e7
oxygen_cm3 = 2 * 2.2 * const.N_A / 60.08
disorder = 0.05
disorder_factor = math.exp(disorder**2 / (2 * thermal_voltage**2))
capture_speed = continuum_rate(1) / density[-1] * 1e-7

print(f"Temperature {temperature:.0f} K; thermal voltage {thermal_voltage:.5f} V")
print(f"Oxide thickness {length:.0f} nm; field {field_MV_cm:.1f} MV/cm")
print(f"Oxide voltage {field * length:.2f} V; proton sheet {sheet_cm2:.1e} cm^-2")
print(f"Hop {hop:.1f} nm; attempt rate {attempt:.1e} 1/s; barrier {barrier:.1f} eV")
print(f"D = {D:.3f} nm^2/s = {D * 1e-14:.3e} cm^2/s")
print(f"Mobility = {D * 1e-14 / thermal_voltage:.3e} cm^2/Vs")
print(f"Drift speed {D * g:.3f} nm/s; full transit {length / (D * g):.2f} s")
print(f"Boltzmann length {1 / g:.3f} nm; cell width {h:.1f} nm; u = {u:.4f}")
print(f"B(-u) = {float(bernoulli(-u)):.5f}; B(u) = {float(bernoulli(u)):.5f}")
print(f"Diffusion multiplier (u/2)coth(u/2) = {u / 2 / math.tanh(u / 2):.4f}")
print(f"Neighbour ratios: Boltzmann {math.exp(u):.3f}, central {(2+u)/(2-u):.3f}, "
      f"upwind {1+u:.3f}")
print(f"Steady run: time step {run_dt:.1f} s, duration {run_time:.0f} s")
print("Cell fractions: centre/nm, Boltzmann, SG, central, upwind")
for i in range(cells):
    print(f"  {(i + 0.5) * h:4.1f} {exact[i]:.4e} {steady['SG'][i]:.4e} "
          f"{steady['central'][i]:+.4e} {steady['upwind'][i]:.4e}")
print(f"SG largest relative error in a cell: {sg_error:.1e}")
print(f"Equilibrium start, fraction change in {time:.0f} s: SG {change['SG']:.1e}, "
      f"central {change['central']:.4f}")
print(f"Fewest equal cells for positive central steady state: {minimum_cells}")
print("Central end-to-end density ratio / Boltzmann ratio")
for n, value in central_ratio.items():
    print(f"  {n:2d} cells: {value:.4f}")
print(f"Curved potential, 7 unequal cells: node-ratio error {curved_ratio_error:.1e}")
print(f"  largest cell-fraction error {curved_content_error:.4f}")
print(f"Slowest continuum relaxation rate: {continuum_rate(1):.5f} 1/s")
print(f"Fraction in last 10 nm at {time:.0f} s, series: {series_fraction:.6f}")
print("SG refinement: cells, slowest rate/(1/s), fraction, fraction error")
for n in fractions:
    print(f"  {n:2d} {slow_rates[n]:.5f} {fractions[n]:.6f} {space_error[n]:+.6f}")
print(f"Fraction shift from 40 to 80 cells: {fractions[80] - fractions[40]:+.6f}")
print(f"Space-error ratio 40/80 cells: {order_ratio:.3f}")
print(f"Second time derivative of fraction: {second_derivative:.6f} 1/s^2")
print(f"80-cell space error predicted: {space_prediction:+.6f}")
print(f"80-cell time errors: dt 0.10 s {time_error[0.1]:+.6f}, "
      f"dt 0.05 s {time_error[0.05]:+.6f}")
print(f"Balanced time step for 5 cells h^2/(6D): {h**2 / (6 * D):.3f} s")
print(f"Self-field scale {sheet_field * 10:.5f} MV/cm")
print(f"Largest equilibrium self-potential / thermal voltage: {self_potential/thermal_voltage:.4f}")
print(f"Image energy equals kT at {image_length:.3f} nm from silicon")
print(f"Dielectric-image factor on equilibrium weight, excluding nearest {hop:.1f} nm: {image_factor:.2f}")
print(f"High-field hopping: fractional mobility increase {hop_excess:.2e}")
print(f"Peak density {peak_cm3:.2e} cm^-3; per oxygen site {peak_cm3/oxygen_cm3:.1e}")
print(f"Field / rough 10 MV/cm breakdown field: {field_MV_cm / 10:.3f}")
print(f"Dwell-time factor for {disorder:.2f} eV barrier spread, all exits of a site alike: {disorder_factor:.2f}")
print(f"Capture speed whose initial loss rate equals slowest relaxation: {capture_speed:.2e} cm/s")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature 400 K; thermal voltage 0.03447 V
Oxide thickness 50 nm; field 0.1 MV/cm
Oxide voltage 0.50 V; proton sheet 1.0e+10 cm^-2
Hop 0.3 nm; attempt rate 1.0e+13 1/s; barrier 0.8 eV
D = 12.489 nm^2/s = 1.249e-13 cm^2/s
Mobility = 3.623e-12 cm^2/Vs
Drift speed 3.623 nm/s; full transit 13.80 s
Boltzmann length 3.447 nm; cell width 10.0 nm; u = 2.9011
B(-u) = 3.06985; B(u) = 0.16872
Diffusion multiplier (u/2)coth(u/2) = 1.6193
Neighbour ratios: Boltzmann 18.195, central -5.439, upwind 3.901
Steady run: time step 0.1 s, duration 200 s
Cell fractions: centre/nm, Boltzmann, SG, central, upwind
   5.0 8.6233e-06 8.6233e-06 +1.3526e-03 3.2144e-03
  15.0 1.5690e-04 1.5690e-04 -7.3567e-03 1.2540e-02
  25.0 2.8547e-03 2.8547e-03 +4.0012e-02 4.8919e-02
  35.0 5.1940e-02 5.1940e-02 -2.1762e-01 1.9084e-01
  45.0 9.4504e-01 9.4504e-01 +1.1836e+00 7.4449e-01
SG largest relative error in a cell: 5.0e-14
Equilibrium start, fraction change in 10 s: SG 1.5e-16, central 0.2596
Fewest equal cells for positive central steady state: 8
Central end-to-end density ratio / Boltzmann ratio
  10 cells: 32.5097
  20 cells: 1.9285
  40 cells: 1.1713
  80 cells: 1.0402
Curved potential, 7 unequal cells: node-ratio error 4.4e-16
  largest cell-fraction error 0.0166
Slowest continuum relaxation rate: 0.31210 1/s
Fraction in last 10 nm at 10 s, series: 0.808783
SG refinement: cells, slowest rate/(1/s), fraction, fraction error
   5 0.25904 0.774189 -0.034594
  10 0.29671 0.798125 -0.010658
  20 0.30809 0.805949 -0.002834
  40 0.31108 0.808063 -0.000720
  80 0.31184 0.808602 -0.000181
Fraction shift from 40 to 80 cells: +0.000539
Space-error ratio 40/80 cells: 3.984
Second time derivative of fraction: -0.006942 1/s^2
80-cell space error predicted: -0.000181
80-cell time errors: dt 0.10 s -0.003409, dt 0.05 s -0.001718
Balanced time step for 5 cells h^2/(6D): 1.334 s
Self-field scale 0.00464 MV/cm
Largest equilibrium self-potential / thermal voltage: 0.0346
Image energy equals kT at 1.339 nm from silicon
Dielectric-image factor on equilibrium weight, excluding nearest 0.3 nm: 4.27
High-field hopping: fractional mobility increase 3.16e-04
Peak density 2.90e+16 cm^-3; per oxygen site 6.6e-07
Field / rough 10 MV/cm breakdown field: 0.010
Dwell-time factor for 0.05 eV barrier spread, all exits of a site alike: 2.86
Capture speed whose initial loss rate equals slowest relaxation: 1.08e-07 cm/s
ALL CHECKS PASSED
```
